# Subbands and degenerate pairs of an equilateral-triangular nanowire: a numerical check

```python
"""
Result under test: hard-wall subbands of an equilateral triangle of side a,
  E(p,q) = hbar^2/(2m) * (4 pi/(3a))^2 * N,  N = p^2 + p q + q^2,  p,q >= 1,
and the origin of the degeneracy of (p,q) with (q,p):
  p-q not a multiple of 3 : two-dimensional irrep E of the triangle group C3v
  p-q a nonzero multiple of 3 : A1 + A2, tied by J, the product of the momenta
                                along the three sides (hidden conserved quantity).
Symbols: m effective mass, (p,q) quantum numbers, side = 1 inside the solver.
Independent road: Ritz diagonalization in polynomials on the triangle.
Silicon parameters are rough typical values. Energies are in eV, lengths in nm.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.special import eval_jacobi

HEIGHT = np.sqrt(3) / 2
NORMALS = np.array([[0, 1], [-HEIGHT, -0.5], [HEIGHT, -0.5]])   # inward
TANGENTS = np.column_stack([NORMALS[:, 1], -NORMALS[:, 0]])     # along sides


def norm_number(p, q):
    return p * p + p * q + q * q


def reflected_waves(p, q):
    """Wavevectors made by alternate reflection in the two walls at the origin."""
    integers = np.array([p, q, -p - q])
    k = (2 / 3) * (2 * np.pi / np.sqrt(3)) * integers @ NORMALS
    waves, sign, current = [], 1, k
    for step in range(6):
        waves.append((sign, current))
        n = NORMALS[0] if step % 2 == 0 else NORMALS[2]
        current = current - 2 * (current @ n) * n
        sign = -sign
    assert np.allclose(current, k)          # the set of six waves closes
    return waves


def psi(p, q, x, y):
    return sum(s * np.exp(1j * (k[0] * x + k[1] * y))
               for s, k in reflected_waves(p, q))


# ---------- reflected plane waves: walls, symmetry labels, hidden J ----------
rng = np.random.default_rng(4)
x_test, y_test = rng.random(40), rng.random(40)
t = np.linspace(0, 1, 41)
omega = np.exp(2j * np.pi / 3)
wall_error = 0.0
for p, q in [(1, 1), (1, 2), (3, 1), (1, 4), (4, 1), (2, 5), (3, 3)]:
    for xs, ys in [(t, 0 * t), (t / 2, HEIGHT * t), (1 - t / 2, HEIGHT * t)]:
        wall_error = max(wall_error, np.max(abs(psi(p, q, xs, ys))))
    f = psi(p, q, x_test, y_test)
    partner = psi(q, p, x_test, y_test)
    assert np.max(abs(f)) > 0.5
    assert np.allclose(f.conj(), -partner, atol=1e-10)
    x_rot = -0.5 * x_test - HEIGHT * y_test + 1
    y_rot = HEIGHT * x_test - 0.5 * y_test
    assert np.allclose(psi(p, q, x_rot, y_rot), omega**(q - p) * f, atol=1e-10)
    assert np.allclose(psi(p, q, 1 - x_test, y_test),
                       omega**(q - p) * partner, atol=1e-10)
    # J by finite differences along the three sides
    eps, j_psi = 1e-3, 0
    for s1 in (1, -1):
        for s2 in (1, -1):
            for s3 in (1, -1):
                d = eps * (np.array([s1, s2, s3]) @ TANGENTS)
                j_psi = j_psi + s1 * s2 * s3 * psi(p, q, x_test + d[0], y_test + d[1])
    j_psi = 1j * j_psi / (8 * eps**3)
    j_value = (2 * np.pi / 3)**3 * (p - q) * (2 * p + q) * (p + 2 * q)
    # truncation error is of relative size (k eps)^2/4; the floor is roundoff
    assert np.max(abs(j_psi - j_value * f)) < 1e-3 * abs(j_value) * np.max(abs(f)) + 1e-4
assert wall_error < 1e-10
assert np.max(abs(psi(1.3, 1, 1 - t / 2, HEIGHT * t))) > 0.1   # unquantized fails
assert np.max(abs(psi(0, 3, x_test, y_test))) < 1e-10          # zero label: no state

# ---------- arithmetic coincidences and unique labelling by (N, J) ----------
families, labels = {}, set()
for p in range(1, 41):
    for q in range(1, 41):
        n_pq = norm_number(p, q)
        j_int = (p - q) * (2 * p + q) * (p + 2 * q)
        assert j_int**2 == 4 * n_pq**3 - 27 * (p * q * (p + q))**2
        labels.add((n_pq, j_int))
        if p <= q:
            families.setdefault(n_pq, []).append((p, q))
assert len(labels) == 1600
first_coincidence = min(n for n, v in families.items() if len(v) > 1)


# ---------- Ritz solver: orthogonal polynomials on the triangle ----------
def basis(s, v, degree, hard_wall):
    """Values and x,y slopes; s, v are collapsed coordinates of the triangle."""
    w = 1 - v
    u = s * w
    c = 2 if hard_wall else 0
    if hard_wall:
        b, b_u = v * (w * w - u * u) / 4, -v * u / 2
        b_v = (w * w - u * u) / 4 - v * w / 2
    else:
        b, b_u, b_v = np.ones_like(u), 0 * u, 0 * u
    values, slopes_x, slopes_y = [], [], []
    for total in range(degree + 1):
        for i in range(total + 1):
            j = total - i
            al = 2 * i + 2 * c + 1
            z = 2 * v - 1
            pi_s = eval_jacobi(i, c, c, s)
            dpi = (i + 2*c + 1) / 2 * eval_jacobi(i - 1, c + 1, c + 1, s) if i else 0 * s
            qj = eval_jacobi(j, al, c, z)
            dqj = (j + al + c + 1) * eval_jacobi(j - 1, al + 1, c + 1, z) if j else 0 * v
            f = w**i * pi_s * qj
            f_u = w**(i - 1.0) * dpi * qj
            f_v = w**(i - 1.0) * (s * dpi - i * pi_s) * qj + w**i * pi_s * dqj
            values.append(b * f)
            slopes_x.append(2 * (b_u * f + b * f_u))
            slopes_y.append((b_v * f + b * f_v) / HEIGHT)
    return np.array(values).T, np.array(slopes_x).T, np.array(slopes_y).T


nodes, node_weights = np.polynomial.legendre.leggauss(36)
S, V = [g.ravel() for g in np.meshgrid(nodes, (nodes + 1) / 2, indexing="ij")]
W = np.outer(node_weights, node_weights / 2).ravel() * (1 - V) * HEIGHT / 2
X, Y = (1 + S * (1 - V)) / 2, HEIGHT * V
L1, L2, L3 = (1 - V) * (1 - S) / 2, (1 - V) * (1 + S) / 2, V
assert abs(W.sum() - HEIGHT / 2) < 1e-12

F, FX, FY = basis(S, V, 28, True)
MASS = F.T @ (W[:, None] * F)
KX = FX.T @ (W[:, None] * FX)
KY = FY.T @ (W[:, None] * FY)


def levels(h_x, h_y, potential=None, size=None):
    ham = h_x * KX + h_y * KY
    if potential is not None:
        ham = ham + F.T @ ((W * potential)[:, None] * F)
    size = size or len(ham)
    ham = (ham + ham.T) / 2
    return eigh(ham[:size, :size], MASS[:size, :size], eigvals_only=True)


# ---------- silicon wire along [001] ----------
side = 10.0                       # nm
m_t, m_l = 0.19, 0.92             # transverse, longitudinal mass / electron mass
eps_r, temperature = 11.7, 300.0
barrier, m_barrier = 3.1, 0.5     # eV, mass / electron mass
alpha = 0.5                       # 1/eV, nonparabolicity
density_cm3 = 1e19
field_MV_cm = 0.1
unit = const.hbar**2 / (2 * const.m_e) / const.e * 1e18        # eV nm^2
h_t, h_l = unit / m_t / side**2, unit / m_l / side**2
scale = h_t * (4 * np.pi / 3)**2

ideal = levels(h_t, h_t)
formula = scale * np.array(sorted(norm_number(p, q) for p in range(1, 15)
                                  for q in range(1, 15)))
ritz_error = np.max(abs(ideal[:21] / formula[:21] - 1))
assert ritz_error < 1e-7          # levels and multiplicities, none missing

print(f"side {side:.1f} nm; masses m_t {m_t}, m_l {m_l} (electron masses)")
print(f"energy unit per N: {1e3*scale:.3f} meV")
print("N, states, irreps, formula (meV), Ritz (meV):")
position = 0
for n_val in sorted(families)[:7]:
    p, q = families[n_val][0]
    count = 1 if p == q else 2
    kind = "A1" if p == q else ("E" if (p - q) % 3 else "A1+A2")
    name = f"({p},{q})" + ("" if p == q else f",({q},{p})")
    print(f"  {n_val:3d} {name:12s} {kind:6s} {1e3*scale*n_val:9.3f} {1e3*ideal[position]:9.3f}")
    position += count
print(f"largest relative Ritz-formula difference, 21 states: {ritz_error:.1e}")
print(f"largest |psi| on the walls: {wall_error:.1e}")
print(f"first arithmetic coincidence: N = {first_coincidence}, "
      f"pairs {families[first_coincidence]}, {scale*first_coincidence:.2f} eV")
for p, q in families[first_coincidence]:
    print(f"  |J| integer factor for ({p},{q}): {abs((p-q)*(2*p+q)*(p+2*q))}")

# ---------- symmetric space charge: keeps E, splits A1+A2 ----------
def torsion(x, y):
    l3 = y / HEIGHT
    l2 = x - l3 / 2
    return HEIGHT**2 * (1 - l2 - l3) * l2 * l3


d = 0.01
laplacian = (torsion(.4 + d, .3) + torsion(.4 - d, .3) + torsion(.4, .3 + d)
             + torsion(.4, .3 - d) - 4 * torsion(.4, .3)) / d**2
assert abs(laplacian + 1) < 1e-8   # solves Poisson's equation for uniform charge
charge_scale = const.e * density_cm3 * 1e6 / (const.epsilon_0 * eps_r) * (side * 1e-9)**2
v_charge = charge_scale * torsion(X, Y)
peak = charge_scale * HEIGHT**2 / 27
charged = levels(h_t, h_t, v_charge)
split_E, split_A = charged[2] - charged[1], charged[9] - charged[8]
assert split_E < 1e-9 and split_A > 1e-5
weak = levels(h_t, h_t, 0.01 * v_charge)
wave14 = psi(1, 4, X, Y)
first_order = 2 * abs(np.sum(W * v_charge * wave14**2)) / np.sum(W * abs(wave14)**2)
weak_slope = (weak[9] - weak[8]) / 0.01
assert abs(weak_slope / first_order - 1) < 0.05   # second order remains at weak V
print(f"uniform space charge {density_cm3:.0e} cm^-3, eps_r {eps_r}: centre potential {1e3*peak:.2f} meV")
print(f"  ground level with charge: {1e3*charged[0]:.2f} meV")
print(f"  splitting of (1,2) pair: {1e3*split_E:.1e} meV")
print(f"  splitting of (1,4) pair: {1e3*split_A:.3f} meV; first order {1e3*first_order:.3f} meV")

# real potential with threefold rotation but no mirror
chiral = 3 * 27 * L1 * L2 * L3 * (L1 - L2) * (L2 - L3) * (L3 - L1)
twisted = levels(h_t, h_t, chiral)
assert twisted[2] - twisted[1] < 1e-9 and twisted[9] - twisted[8] > 1e-6
print(f"mirror-free C3 potential: (1,2) split {1e3*(twisted[2]-twisted[1]):.1e} meV, "
      f"(1,4) split {1e3*(twisted[9]-twisted[8]):.3f} meV")

# ---------- transverse field breaks the threefold rotation ----------
tilted = levels(h_t, h_t, field_MV_cm * 0.1 * side * (X - 0.5))
assert tilted[2] - tilted[1] > 1e-5
print(f"field {field_MV_cm} MV/cm along base: (1,2) split {1e3*(tilted[2]-tilted[1]):.2f} meV, "
      f"ground shift {1e3*(tilted[0]-ideal[0]):.2f} meV")

# ---------- the other four valleys: anisotropic cross-section mass ----------
valley_x, valley_y = levels(h_l, h_t), levels(h_t, h_l)
bound = ideal[0] * (1 + m_t / m_l) / 2
for name, lev, hx, hy in [("x", valley_x, h_l, h_t), ("y", valley_y, h_t, h_l)]:
    smaller = levels(hx, hy, size=231)
    assert np.max(abs(smaller[:3] / lev[:3] - 1)) < 1e-4   # basis convergence
    assert lev[0] < bound and lev[2] - lev[1] > 1e-3
    print(f"valleys along {name}: lowest three levels "
          + ", ".join(f"{1e3*e:.2f}" for e in lev[:3]) + " meV")
print(f"variational upper bound for their ground levels: {1e3*bound:.2f} meV")

# ---------- wall penetration: Robin condition psi = -delta dpsi/dn ----------
kappa = np.sqrt(m_barrier * barrier / unit)       # 1/nm
delta = m_barrier / m_t / kappa                   # nm
G, GX, GY = basis(S, V, 20, False)
soft_mass = G.T @ (W[:, None] * G)
soft_ham = GX.T @ (W[:, None] * GX) + GY.T @ (W[:, None] * GY)
v_edge = (nodes + 1) / 2
for s_e, v_e in [(nodes, 0 * nodes), (1 + 0 * nodes, v_edge), (-1 + 0 * nodes, v_edge)]:
    edge = basis(s_e, v_e, 20, False)[0]
    soft_ham += (side / delta) * edge.T @ ((node_weights / 2)[:, None] * edge)
soft = h_t * eigh((soft_ham + soft_ham.T) / 2, soft_mass, eigvals_only=True)
displaced = ideal[0] * (side / (side + 2 * np.sqrt(3) * delta))**2
assert soft[0] < ideal[0]
assert abs(displaced / soft[0] - 1) < 0.03   # the two differ first at cubic order in delta
print(f"barrier {barrier} eV, mass {m_barrier}: extrapolation length {delta:.3f} nm")
print(f"  ground level: Robin {1e3*soft[0]:.2f} meV, displaced wall {1e3*displaced:.2f} meV")
print(f"  (1,2) pair with Robin walls: {1e3*soft[1]:.2f}, {1e3*soft[2]:.2f} meV")

# ---------- nonparabolicity and thermal occupation ----------
bent = (np.sqrt(1 + 4 * alpha * ideal[:2]) - 1) / (2 * alpha)
print(f"nonparabolicity {alpha} /eV: (1,1) {1e3*bent[0]:.2f} meV, (1,2) {1e3*bent[1]:.2f} meV")
kT = const.k * temperature / const.e


def line_states(mass, energies, reference):
    """Thermal states per nm, two spins and two valleys, Boltzmann weights."""
    per_nm = np.sqrt(2 * np.pi * mass * const.m_e * const.k * temperature) / const.h * 1e-9
    return 4 * per_nm * np.sum(np.exp(-(energies[:60] - reference) / kT))


lowest = min(valley_x[0], valley_y[0])
share_z = line_states(m_l, ideal, lowest)
total_states = (share_z + line_states(m_t, valley_x, lowest)
                + line_states(m_t, valley_y, lowest))
line_density = density_cm3 * 1e-21 * HEIGHT / 2 * side**2
print(f"kT at {temperature:.0f} K: {1e3*kT:.2f} meV")
print(f"Boltzmann share of electrons in the isotropic valleys (hard walls, no charge): {100*share_z/total_states:.1f} %")
print(f"line density {line_density:.3f} /nm; Boltzmann fugacity {line_density/total_states:.2f}")
print("checks complete")
```

It prints:

```
side 10.0 nm; masses m_t 0.19, m_l 0.92 (electron masses)
energy unit per N: 35.184 meV
N, states, irreps, formula (meV), Ritz (meV):
    3 (1,1)        A1       105.552   105.552
    7 (1,2),(2,1)  E        246.289   246.289
   12 (2,2)        A1       422.209   422.209
   13 (1,3),(3,1)  E        457.393   457.393
   19 (2,3),(3,2)  E        668.498   668.498
   21 (1,4),(4,1)  A1+A2    738.866   738.866
   27 (3,3)        A1       949.971   949.971
largest relative Ritz-formula difference, 21 states: 1.1e-13
largest |psi| on the walls: 2.6e-14
first arithmetic coincidence: N = 91, pairs [(1, 9), (5, 6)], 3.20 eV
  |J| integer factor for (1,9): 1672
  |J| integer factor for (5,6): 272
uniform space charge 1e+19 cm^-3, eps_r 11.7: centre potential 42.96 meV
  ground level with charge: 138.96 meV
  splitting of (1,2) pair: 1.9e-11 meV
  splitting of (1,4) pair: 2.506 meV; first order 2.412 meV
mirror-free C3 potential: (1,2) split 4.9e-11 meV, (1,4) split 19.672 meV
field 0.1 MV/cm along base: (1,2) split 13.36 meV, ground shift -0.91 meV
valleys along x: lowest three levels 56.43, 105.37, 145.34 meV
valleys along y: lowest three levels 55.63, 103.42, 156.23 meV
variational upper bound for their ground levels: 63.68 meV
barrier 3.1 eV, mass 0.5: extrapolation length 0.413 nm
  ground level: Robin 81.14 meV, displaced wall 80.80 meV
  (1,2) pair with Robin walls: 190.31, 190.31 meV
nonparabolicity 0.5 /eV: (1,1) 100.50 meV, (1,2) 221.71 meV
kT at 300 K: 25.85 meV
Boltzmann share of electrons in the isotropic valleys (hard walls, no charge): 12.0 %
line density 0.433 /nm; Boltzmann fugacity 0.40
checks complete
```
